# Exact-exchange fraction of a global hybrid from the electronic dielectric constant: test program

```python
"""
Result under test: a global hybrid whose exact-exchange attraction has the
correct screened long-range tail needs alpha = 1/eps_inf.

Symbols (Hartree atomic units):
  eps_inf  electronic, clamped-ion macroscopic dielectric constant
  alpha    fraction of exact exchange in the global hybrid
  q, r     wave number and distance
  k        wave number at which the model dielectric response fades
  W        statically screened Coulomb interaction
  R        distance between two Gaussian densities
  sigma    standard deviation of each Gaussian along one axis
  f(R)     screened attraction divided by bare attraction
"""
import numpy as np
from scipy.special import erf

eps_inf = 3.7
alpha = 1.0 / eps_inf
k = 1.0
sigma = 1.0


def gauss_grid(upper, count):
    """Gauss-Legendre points and weights on [0, upper]."""
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * upper * (x + 1.0), 0.5 * upper * w


# Exact-exchange attraction from explicit energies of a four-site model.
sites = np.arange(4)
bare = 1.0 / np.sqrt(1.0 + (sites[:, None] - sites[None, :])**2)
one_body = np.diag([0.0, 0.2, -0.1, 0.3])
one_body -= 0.5 * (np.eye(4, k=1) + np.eye(4, k=-1))
_, orbitals = np.linalg.eigh(one_body)
occ, emp = orbitals[:, 0], orbitals[:, 1]


def determinant_energy(x):
    """Energy after moving weight x from occ-down to emp-up."""
    up_orbital = np.concatenate([occ, np.zeros(4)])
    rotated = np.concatenate([np.sqrt(x) * emp, np.sqrt(1.0 - x) * occ])
    gamma = np.outer(up_orbital, up_orbital) + np.outer(rotated, rotated)
    up, down = gamma[:4, :4], gamma[4:, 4:]
    density = np.diag(up + down)
    hartree = 0.5 * density @ bare @ density
    exchange = -0.5 * alpha * np.sum(np.tile(bare, (2, 2)) * gamma**2)
    return np.sum(one_body * (up + down)) + hartree + exchange


# The energy is quadratic in x, so this three-point derivative is exact.
step = 0.1
slope = (-3 * determinant_energy(0.0) + 4 * determinant_energy(step)
         - determinant_energy(2 * step)) / (2 * step)
fock = one_body + np.diag(bare @ (2 * occ**2))
fock -= alpha * bare * np.outer(occ, occ)
fock_difference = emp @ fock @ emp - occ @ fock @ occ
bare_integral = occ**2 @ bare @ emp**2
slope_formula = fock_difference - alpha * bare_integral
assert abs(slope - slope_formula) < 1e-10

# Two dielectric functions with the same q=0 limit and different shapes.
q, q_weight = gauss_grid(8.0, 500)
eps_rational = 1.0 + 1.0 / (1.0 / (eps_inf - 1.0) + (q / k)**2)
eps_gaussian = 1.0 + (eps_inf - 1.0) * np.exp(-(q / k)**2)


def cloud_interaction(distance, dielectric):
    """Interaction of two unit Gaussian densities from its q integral."""
    integrand = np.sinc(q * distance / np.pi)
    integrand = integrand * np.exp(-(q * sigma)**2) / dielectric
    return 2.0 / np.pi * np.sum(q_weight * integrand)


kappa = k * np.sqrt(eps_inf / (eps_inf - 1.0))


def real_space_interaction(distance):
    """Average the closed-form W(r) over relative positions."""
    r, r_weight = gauss_grid(distance + 14.0, 500)
    screened = (alpha + (1.0 - alpha) * np.exp(-kappa * r)) / r
    near = np.exp(-(r - distance)**2 / (4.0 * sigma**2))
    far = np.exp(-(r + distance)**2 / (4.0 * sigma**2))
    probability = r * (near - far) / (distance * np.sqrt(4 * np.pi) * sigma)
    return np.sum(r_weight * screened * probability)


distances = [1.0, 2.0, 5.0, 10.0, 20.0]
table = []
for R in distances:
    bare_cloud = cloud_interaction(R, np.ones_like(q))
    assert abs(bare_cloud - erf(R / (2 * sigma)) / R) < 1e-10
    rational_cloud = cloud_interaction(R, eps_rational)
    gaussian_cloud = cloud_interaction(R, eps_gaussian)
    assert abs(rational_cloud - real_space_interaction(R)) < 1e-9
    table.append((R, bare_cloud, rational_cloud,
                  rational_cloud / bare_cloud, gaussian_cloud / bare_cloud))

# Both tails give alpha, while short-range screening depends on the model.
assert abs(table[-1][3] - alpha) < 1e-6
assert abs(table[-1][4] - alpha) < 1e-6
assert table[0][3] > alpha + 0.03
assert table[0][4] > alpha + 0.03
assert abs(table[0][3] - table[0][4]) > 0.01

# Sensitivity from finite differences of the fraction.
h = 1e-4
numerical_derivative = (1 / (eps_inf + h) - 1 / (eps_inf - h)) / (2 * h)
derivative = -1.0 / eps_inf**2
assert abs(numerical_derivative - derivative) < 1e-8
change_eps = 0.1
actual_change = 1 / (eps_inf + change_eps) - alpha
linear_change = derivative * change_eps

# Interval rounding to 0.27, compared with a direct scan.
lower_eps, upper_eps = 1 / 0.275, 1 / 0.265
scan = np.linspace(3.5, 3.9, 40001)
accepted = scan[np.round(1 / scan, 2) == 0.27]
assert abs(accepted[0] - lower_eps) < 2e-5
assert abs(accepted[-1] - upper_eps) < 2e-5

print(f"Electronic dielectric constant: {eps_inf:.1f} (dimensionless)")
print(f"Exact-exchange fraction alpha: {alpha:.4f} (dimensionless)")
print(f"Exact-exchange percentage: {100 * alpha:.2f} percent")
print(f"Semilocal exchange fraction: {1 - alpha:.4f} (dimensionless)")
print(f"Four-site energy slope, explicit: {slope:.6f} hartree")
print(f"Four-site energy slope, formula: {slope_formula:.6f} hartree")
print(f"Four-site Fock difference: {fock_difference:.6f} hartree")
print(f"Four-site bare integral: {bare_integral:.6f} hartree")
print(f"Four-site scaled attraction: {alpha * bare_integral:.6f} hartree")
print(f"Model response wave number k: {k:.1f} 1/bohr")
print(f"Model screening constant kappa: {kappa:.4f} 1/bohr")
print(f"Gaussian density width sigma: {sigma:.1f} bohr")
for R, bare_cloud, screened_cloud, f_rational, f_gaussian in table:
    print(f"R = {R:.0f} bohr: bare {bare_cloud:.6f} hartree, "
          f"screened (rational) {screened_cloud:.6f} hartree")
    print(f"  f rational {f_rational:.6f}, f Gaussian {f_gaussian:.6f} "
          "(dimensionless)")
print(f"Derivative d alpha/d eps: {derivative:.5f} (dimensionless)")
print(f"Increase in eps: {change_eps:.1f} (dimensionless)")
print(f"Actual change in alpha: {actual_change:.5f} (dimensionless)")
print(f"Linear change in alpha: {linear_change:.5f} (dimensionless)")
print(f"Lower eps rounding to alpha 0.27: {lower_eps:.3f} (dimensionless)")
print(f"Upper eps rounding to alpha 0.27: {upper_eps:.3f} (dimensionless)")
print("PASS")
```

Running it gives:

```
Electronic dielectric constant: 3.7 (dimensionless)
Exact-exchange fraction alpha: 0.2703 (dimensionless)
Exact-exchange percentage: 27.03 percent
Semilocal exchange fraction: 0.7297 (dimensionless)
Four-site energy slope, explicit: 0.328473 hartree
Four-site energy slope, formula: 0.328473 hartree
Four-site Fock difference: 0.504980 hartree
Four-site bare integral: 0.653077 hartree
Four-site scaled attraction: 0.176507 hartree
Model response wave number k: 1.0 1/bohr
Model screening constant kappa: 1.1706 1/bohr
Gaussian density width sigma: 1.0 bohr
R = 1 bohr: bare 0.520500 hartree, screened (rational) 0.209424 hartree
  f rational 0.402351, f Gaussian 0.363306 (dimensionless)
R = 2 bohr: bare 0.421350 hartree, screened (rational) 0.153805 hartree
  f rational 0.365028, f Gaussian 0.325177 (dimensionless)
R = 5 bohr: bare 0.199919 hartree, screened (rational) 0.055611 hartree
  f rational 0.278168, f Gaussian 0.269356 (dimensionless)
R = 10 bohr: bare 0.100000 hartree, screened (rational) 0.027029 hartree
  f rational 0.270294, f Gaussian 0.270267 (dimensionless)
R = 20 bohr: bare 0.050000 hartree, screened (rational) 0.013514 hartree
  f rational 0.270270, f Gaussian 0.270270 (dimensionless)
Derivative d alpha/d eps: -0.07305 (dimensionless)
Increase in eps: 0.1 (dimensionless)
Actual change in alpha: -0.00711 (dimensionless)
Linear change in alpha: -0.00730 (dimensionless)
Lower eps rounding to alpha 0.27: 3.636 (dimensionless)
Upper eps rounding to alpha 0.27: 3.774 (dimensionless)
PASS
```
